**Transmission of lattice waves through one and two heavy atoms**

Two adjacent atoms of mass M = 2m in a harmonic chain of masses m and springs K transmit all the energy at half the top frequency ω_max = 2√(K/m), while one such atom reflects a quarter of it. Here r and t are the reflected and transmitted amplitudes, T = |t|² is the transmitted energy share, and q is the phase advance per spacing. The program solves the equations of motion with outgoing waves and asserts that the closed formulas for one atom and for a pair agree with the solution at five mass ratios and five frequencies. It also asserts that a pair is transparent at ω² = 2K/M, that the partial reflections cancel for doubled mass, and that at half the top frequency separations of 1, 4 and 7 spacings are transparent while 2, 3, 5 and 6 are not. Wave packets evolved by Newton's equations carry energy shares of 0.74986 past one heavy atom and 0.99937 past the pair, in agreement with the formulas averaged over the packet. For rough silicon inputs the transparent frequency is 8.00 THz, and for two germanium planes it is 7.04 THz. The output also shows that second-plane springs matched to a sound speed of 8.4 km/s move these values to 8.90 and 7.82 THz, and that softening each of the three bonds in and beside the pair by 10 % moves them to 7.79 and 6.79 THz.

## Numerical check

```python
"""Phonon transmission through heavy atoms in a uniform harmonic chain.

Result under test: two adjacent atoms of mass M = 2m in a chain of masses m
and springs K transmit perfectly at half the maximum host frequency, while
one such atom alone reflects a quarter of the energy there.
For any M > m/2 the pair is transparent at omega^2 = 2K/M.

Symbols: s = omega/omega_max, omega_max = 2 sqrt(K/m); q = phase advance per
spacing; r, t = reflection and transmission amplitudes; R, T = energy shares.
Internal units: m = K = spacing = 1, so omega^2 = 4 s^2.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar


def scatter(s, masses, springs=None, second=0.0, inplane=0.0):
    """Solve the equations of motion with outgoing scattered waves.

    masses: {site: mass}; springs: {left site of bond: spring constant};
    second: spring to second neighbours; inplane: extra restoring force
    per displacement on every atom. Returns r, t, sites, displacements.
    """
    springs = springs or {}
    omega2 = 4 * s**2

    def host(q):
        return (2 - 2*np.cos(q) + second*(2 - 2*np.cos(2*q))
                + inplane - omega2)

    q = brentq(host, 1e-9, np.pi - 1e-9, xtol=1e-14)
    half = 25
    sites = np.arange(-half - 2, half + 3)
    size = len(sites)
    force = np.zeros((size, size))
    for step in (1, 2):
        for i in range(size - step):
            k = springs.get(int(sites[i]), 1.0) if step == 1 else second
            j = i + step
            force[i, i] += k
            force[j, j] += k
            force[i, j] -= k
            force[j, i] -= k
    for i, site in enumerate(sites):
        force[i, i] += inplane - omega2 * masses.get(int(site), 1.0)
    incident = np.exp(1j * q * sites)
    rows = force[2:-2]
    inner = rows[:, 2:-2].astype(complex)
    hop = np.exp(1j * q)
    inner[:, -1] += rows[:, -2]*hop + rows[:, -1]*hop**2
    inner[:, 0] += rows[:, 1]*hop + rows[:, 0]*hop**2
    wave = np.linalg.solve(inner, -rows @ incident)
    r = wave[0] * np.exp(-1j * q * half)
    t = 1 + wave[-1] * np.exp(-1j * q * half)
    assert abs(abs(r)**2 + abs(t)**2 - 1) < 1e-8   # energy is conserved
    return r, t, sites[2:-2], wave + incident[2:-2]


def share(s, masses, **options):
    return abs(scatter(s, masses, **options)[1])**2


def formula_single(s, ratio):
    return 1 / (1 + (ratio - 1)**2 * s**2 / (1 - s**2))


def formula_pair(s, ratio):
    trace = 2 - 4 * ratio * s**2
    return 1 / (1 + trace**2 * (ratio - 1)**2 * s**2 / (1 - s**2))


def best_frequency(masses, **options):
    """Frequency of highest transmission between 0.35 and 0.70 of the top."""
    grid = np.linspace(0.35, 0.70, 71)
    values = [share(s, masses, **options) for s in grid]
    centre = grid[int(np.argmax(values))]
    found = minimize_scalar(lambda s: -share(s, masses, **options),
                            bounds=(centre - 0.01, centre + 0.01),
                            method="bounded", options={"xatol": 1e-8})
    return found.x, -found.fun


# Closed formulas against the solved equations of motion
for ratio in (0.7, 1.5, 2.0, 2.6, 4.0):
    for s in (0.1, 0.3, 0.5, 0.7, 0.95):
        assert abs(share(s, {0: ratio}) - formula_single(s, ratio)) < 1e-8
        assert abs(share(s, {0: ratio, 1: ratio})
                   - formula_pair(s, ratio)) < 1e-8
    s_clear = np.sqrt(1 / (2 * ratio))       # omega^2 = 2K/M
    assert abs(share(s_clear, {0: ratio, 1: ratio}) - 1) < 1e-9

# The stated case, its phases and its interference
single, pair = {0: 2.0}, {0: 2.0, 1: 2.0}
r1, t1, _, _ = scatter(0.5, single)
r2, t2, sites, motion = scatter(0.5, pair)
assert abs(abs(r1)**2 - 0.25) < 1e-9
assert abs(r2) < 1e-9 and abs(t2 - np.exp(1j * np.pi / 3)) < 1e-9
assert np.max(np.abs(np.abs(motion) - 1)) < 1e-9
u0, u1 = motion[sites == 0][0], motion[sites == 1][0]
heavy_step = np.degrees(np.angle(u1 / u0))
assert abs(heavy_step - 120) < 1e-6
round_trip = np.exp(2j * np.pi / 3)
later = sum(t1**2 * r1 * round_trip * (r1**2 * round_trip)**j
            for j in range(40))
assert abs(r1 + later - r2) < 1e-9
phases = 2 * np.pi * np.arange(400) / 400
random_phase = np.mean(np.abs(t1**2 / (1 - r1**2*np.exp(1j*phases)))**2)
assert abs(random_phase - 0.6) < 1e-9
apart = {gap: share(0.5, {0: 2.0, gap: 2.0}) for gap in range(1, 8)}
for gap, value in apart.items():
    assert (abs(value - 1) < 1e-9) == (gap in (1, 4, 7))


def packet_share(heavy_sites):
    """Energy transmitted by a packet obeying Newton's equations."""
    count, start, width, q0 = 1200, 350, 40.0, np.pi / 3
    n = np.arange(count)
    packet = np.exp(-(n - start)**2 / (4*width**2) + 1j*q0*n)
    k = 2 * np.pi * np.fft.fftfreq(count)
    omega = 2 * np.abs(np.sin(k / 2))
    spectrum = np.fft.fft(packet)
    velocity = np.fft.ifft(-1j * omega * spectrum).real
    mass = np.ones(count)
    mass[heavy_sites] = 2.0
    root = np.sqrt(mass)
    squares, modes = eigh_tridiagonal(2/mass, -1/(root[:-1]*root[1:]))
    freq = np.sqrt(squares)
    a, b = modes.T @ (root*packet.real), modes.T @ (root*velocity)
    time = 500 / np.cos(q0 / 2)
    cosine, sine = np.cos(freq*time), np.sin(freq*time)
    u = modes @ (a*cosine + b*sine/freq) / root
    v = modes @ (b*cosine - a*freq*sine) / root
    kinetic, bond = mass*v**2 / 2, np.diff(u)**2 / 2
    passed = kinetic[605:].sum() + bond[605:].sum()
    measured = passed / (kinetic.sum() + bond.sum())
    keep = (k > 0.5) & (k < 1.6)
    weight = np.abs(spectrum[keep])**2 * omega[keep]**2
    law = formula_single if len(heavy_sites) == 1 else formula_pair
    expected = np.sum(weight*law(omega[keep]/2, 2.0)) / weight.sum()
    return measured, expected


packet_one, expected_one = packet_share([600])
packet_two, expected_two = packet_share([600, 601])
assert abs(packet_one - expected_one) < 5e-5
assert abs(packet_two - expected_two) < 5e-5

# Worked example: (100) planes of silicon, rough typical inputs
top_thz, spacing_nm = 16.0, 0.136
mass_si, mass_ge = 28.085, 72.63
temperature, lifetime_ps, sound_rough = 300.0, 5.0, 8.4
softening, inplane_phase = 0.10, np.pi / 6
spring = mass_si*const.atomic_mass*(2*np.pi*top_thz*1e12)**2 / 4
clear_thz = top_thz / 2
low = brentq(lambda s: formula_pair(s, 2.0) - 0.99, 0.40, 0.50)
high = brentq(lambda s: formula_pair(s, 2.0) - 0.99, 0.50, 0.60)
sound = np.pi * top_thz * spacing_nm             # km/s
group = sound * np.cos(np.pi / 6)
energy_mev = const.h * clear_thz*1e12 / const.e * 1e3
thermal_ratio = const.h*clear_thz*1e12 / (const.k*temperature)
occupation = 1 / np.expm1(thermal_ratio)

# Planes of germanium mass, and effects outside the simple chain
ge = mass_ge / mass_si
ge_pair = {0: ge, 1: ge}
ge_best, ge_peak = best_frequency(ge_pair)
assert abs(ge_best - np.sqrt(1 / (2*ge))) < 1e-5
soft = {site: 1 - softening for site in (-1, 0, 1)}
second = ((sound_rough / sound)**2 - 1) / 4
assert 0 < second < 0.25                        # host band stays monotonic
inplane = 2 - 2*np.cos(inplane_phase)
q_normal = np.arccos((2 + inplane - 1) / 2)
angle = np.degrees(np.arctan(inplane_phase / q_normal))
decay = 1 - np.exp(-3*spacing_nm / (group*lifetime_ps))
linewidth = 1 / (2*np.pi*lifetime_ps)

print(f"Top frequency (rough input): {top_thz:.1f} THz")
print(f"Plane spacing (rough input): {spacing_nm:.3f} nm")
print(f"Silicon mass (input): {mass_si:.3f} u")
print(f"Spring constant per atom: {spring:.1f} N/m")
print(f"Half the top frequency: {clear_thz:.2f} THz")
print(f"Phonon energy there: {energy_mev:.1f} meV")
print(f"Wavelength there, nearest-plane chain: {6*spacing_nm:.3f} nm")
print(f"One doubled mass, T: {abs(t1)**2:.6f}")
print(f"One doubled mass, R: {abs(r1)**2:.6f}")
print(f"Two adjacent doubled masses, T: {abs(t2)**2:.6f}")
print(f"Phase of t for the pair: {np.degrees(np.angle(t2)):.2f} deg")
print(f"Phase step between heavy atoms: {heavy_step:.2f} deg")
print(f"First reflected amplitude: {r1.real:.4f} {r1.imag:+.4f}i")
print(f"Sum of later reflections: {later.real:.4f} {later.imag:+.4f}i")
print(f"Pair with random phase, mean T: {random_phase:.4f}")
for gap in (2, 3, 4):
    print(f"Heavy atoms {gap} spacings apart, T: {apart[gap]:.4f}")
print(f"Packet through one heavy atom, T: {packet_one:.5f}")
print(f"  same, from averaged formula: {expected_one:.5f}")
print(f"Packet through the pair, T: {packet_two:.5f}")
print(f"  same, from averaged formula: {expected_two:.5f}")
print(f"Window T > 0.99, lower edge: {low*top_thz:.2f} THz")
print(f"Window T > 0.99, upper edge: {high*top_thz:.2f} THz")
print(f"Germanium mass (input): {mass_ge:.2f} u")
print(f"Germanium/silicon mass ratio: {ge:.3f}")
print(f"One Ge plane at half top, nearest-plane chain, T: {share(0.5, {0: ge}):.4f}")
print(f"Two Ge planes at half top, nearest-plane chain, T: {share(0.5, ge_pair):.4f}")
print(f"Two Ge planes, best frequency: {ge_best*top_thz:.2f} THz")
print(f"  T at that frequency: {ge_peak:.6f}")
print(f"Bond softening (rough input): {100*softening:.0f} %")
print(f"Chain sound speed: {sound:.2f} km/s")
print(f"Sound speed (rough input): {sound_rough:.1f} km/s")
print(f"Second-plane spring / first: {second:.3f}")
cases = (("soft bonds", {"springs": soft}),
         ("second-plane springs", {"second": second}))
for name, options in cases:
    for label, masses in (("doubled", pair), ("Ge", ge_pair)):
        best, peak = best_frequency(masses, **options)
        at_half = share(0.5, masses, **options)
        print(f"{label} pair, {name}: T at half top {at_half:.4f}, "
              f"best {best*top_thz:.2f} THz, T there {peak:.5f}")
print(f"One doubled mass, second-plane springs, T at half top: "
      f"{share(0.5, single, second=second):.4f}")
print(f"Oblique wave vector, angle from normal: {angle:.1f} deg")
print(f"Oblique wave without mode conversion, doubled pair, T at half top: "
      f"{share(0.5, pair, inplane=inplane):.4f}")
print(f"Temperature (input): {temperature:.0f} K")
print(f"Phonon energy / kT: {thermal_ratio:.3f}")
print(f"Thermal occupation: {occupation:.3f}")
print(f"Phonon lifetime (rough input): {lifetime_ps:.1f} ps")
print(f"Group speed at half top, nearest-plane chain: {group:.2f} km/s")
print(f"Mean free path, nearest-plane chain: {group*lifetime_ps:.1f} nm")
print(f"Decay over three spacings without heavy atoms: {100*decay:.2f} %")
print(f"Lifetime linewidth: {linewidth:.3f} THz")
print("no test failed")
```

Printed output:

```
Top frequency (rough input): 16.0 THz
Plane spacing (rough input): 0.136 nm
Silicon mass (input): 28.085 u
Spring constant per atom: 117.8 N/m
Half the top frequency: 8.00 THz
Phonon energy there: 33.1 meV
Wavelength there, nearest-plane chain: 0.816 nm
One doubled mass, T: 0.750000
One doubled mass, R: 0.250000
Two adjacent doubled masses, T: 1.000000
Phase of t for the pair: 60.00 deg
Phase step between heavy atoms: 120.00 deg
First reflected amplitude: -0.2500 +0.4330i
Sum of later reflections: 0.2500 -0.4330i
Pair with random phase, mean T: 0.6000
Heavy atoms 2 spacings apart, T: 0.4286
Heavy atoms 3 spacings apart, T: 0.4286
Heavy atoms 4 spacings apart, T: 1.0000
Packet through one heavy atom, T: 0.74986
  same, from averaged formula: 0.74986
Packet through the pair, T: 0.99937
  same, from averaged formula: 0.99937
Window T > 0.99, lower edge: 7.62 THz
Window T > 0.99, upper edge: 8.32 THz
Germanium mass (input): 72.63 u
Germanium/silicon mass ratio: 2.586
One Ge plane at half top, nearest-plane chain, T: 0.5439
Two Ge planes at half top, nearest-plane chain, T: 0.7764
Two Ge planes, best frequency: 7.04 THz
  T at that frequency: 1.000000
Bond softening (rough input): 10 %
Chain sound speed: 6.84 km/s
Sound speed (rough input): 8.4 km/s
Second-plane spring / first: 0.127
doubled pair, soft bonds: T at half top 0.9955, best 7.79 THz, T there 1.00000
Ge pair, soft bonds: T at half top 0.6190, best 6.79 THz, T there 1.00000
doubled pair, second-plane springs: T at half top 0.9425, best 8.90 THz, T there 1.00000
Ge pair, second-plane springs: T at half top 0.9889, best 7.82 THz, T there 1.00000
One doubled mass, second-plane springs, T at half top: 0.7750
Oblique wave vector, angle from normal: 30.6 deg
Oblique wave without mode conversion, doubled pair, T at half top: 0.9709
Temperature (input): 300 K
Phonon energy / kT: 1.280
Thermal occupation: 0.385
Phonon lifetime (rough input): 5.0 ps
Group speed at half top, nearest-plane chain: 5.92 km/s
Mean free path, nearest-plane chain: 29.6 nm
Decay over three spacings without heavy atoms: 1.37 %
Lifetime linewidth: 0.032 THz
no test failed
```
